# Vacancy Ionization Energy from the Half-Occupied Eigenvalue and Its Curvature: a program that tests the result

```python
"""
Result under test: with ions fixed, the energy to remove one electron from a
vacancy level is
    I = E(0) - E(1) = -[ eps(1/2) + eps''(1/2)/24 ] + higher terms,
f    : occupation of the level that is emptied (1 -> 0)
E(f) : self-consistent total energy;  eps(f) : eigenvalue of that level.
The expansion needs a smooth eps(f); it does not promise that every added
term reduces the error when eps(f) is singular at f = 0.
Case: neutral oxygen vacancy in MgO, six Mg2+ ions with effective core
potentials inside a point-charge array, two electrons in the cavity.
The other spin level stays fully occupied. Atomic units inside, eV in print.
"""
from types import SimpleNamespace
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants as const
from pyscf import gto, scf, dft

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
DIST_ANG = 2.10                                            # rough Mg-O distance
DIST = DIST_ANG / BOHR
AXES = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                 [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
XC_CODE = {"LDA": "lda,vwn", "exchange-only": "lda,"}


def charge_array(half_width):
    """Neutral cube of the perfect crystal about an O site (site omitted);
    charges on faces, edges and corners are shared with the outside."""
    places, charges = [], []
    span = range(-half_width, half_width + 1)
    for i in span:
        for j in span:
            for k in span:
                if i == j == k == 0:
                    continue
                share = 0.5 ** sum(abs(m) == half_width for m in (i, j, k))
                sign = 1.0 if (i + j + k) % 2 else -1.0
                places.append((i, j, k))
                charges.append(2.0 * sign * share)
    return np.array(places, float), np.array(charges)


def symmetric_grid():
    """Product quadrature on one sixteenth of the sphere, for densities of
    full cubic symmetry about the vacancy."""
    def rule(n, top):
        x, w = np.polynomial.legendre.leggauss(n)
        return 0.5 * top * (x + 1), 0.5 * top * w
    r, wr = rule(84, 25.0)
    c, wc = rule(22, 1.0)
    p, wp = rule(12, np.pi / 4)
    R, C, P = np.meshgrid(r, c, p, indexing="ij")
    W = 16 * np.einsum("i,j,k->ijk", wr * r**2, wc, wp)
    s = np.sqrt(1 - C**2)
    xyz = np.stack([R * s * np.cos(P), R * s * np.sin(P), R * C], -1)
    return xyz.reshape(-1, 3), W.ravel(), R.ravel()


GRID, WEIGHT, RADIUS = symmetric_grid()


def build_site(half_width, exponents):
    """Integrals in an orthonormal basis of fully symmetric functions."""
    atoms = [["ghost1", (0.0, 0.0, 0.0)]]
    atoms += [["Mg", tuple(DIST * a)] for a in AXES]
    mol = gto.M(atom=atoms, unit="Bohr", charge=10, spin=0, verbose=0,
                basis={"ghost1": [[0, [float(a), 1.0]] for a in exponents],
                       "Mg": "lanl2dz"}, ecp={"Mg": "lanl2dz"})
    assert list(mol.atom_charges()) == [0] + [2] * 6
    core = scf.hf.get_hcore(mol)
    places, charges = charge_array(half_width)
    for place, q in zip(places, charges):
        if place @ place > 1.5:            # the six Mg ions are explicit
            with mol.with_rinv_origin(DIST * place):
                core = core - q * mol.intor("int1e_rinv")
    columns = {}
    for row, (atom, _, shell, comp) in enumerate(mol.ao_labels(fmt=None)):
        if atom == 0:
            key, coef = ("cavity", shell), 1.0
        elif "s" in shell:
            key, coef = ("Mg", shell), 1.0
        else:                              # p functions pointing outward
            key, coef = ("Mg", shell), AXES[atom - 1]["xyz".index(comp)]
        columns.setdefault(key, np.zeros(mol.nao))[row] = coef
    T = np.array(list(columns.values())).T
    val, vec = np.linalg.eigh(T.T @ mol.intor("int1e_ovlp") @ T)
    keep = val > 1e-6
    T = T @ (vec[:, keep] / np.sqrt(val[keep]))
    eri = mol.intor("int2e").reshape([mol.nao] * 4)
    for _ in range(4):                     # transform each index in turn
        eri = np.tensordot(eri, T, axes=(0, 0))
    B = mol.eval_gto("GTOval_sph", GRID) @ T
    grid_error = abs(B.T @ (B * WEIGHT[:, None]) - np.eye(T.shape[1])).max()
    assert grid_error < 1e-4
    return SimpleNamespace(mol=mol, core=core, T=T, h=T.T @ core @ T,
                           eri=eri, B=B, start={})


def energy_and_fock(site, dens, method):
    """Energy and spin Fock matrices for density matrices (up, down)."""
    J = np.einsum("pqrs,rs->pq", site.eri, dens[0] + dens[1])
    if method == "HF":
        V = [-np.einsum("prsq,rs->pq", site.eri, d) for d in dens]
        exc = 0.5 * sum(np.sum(v * d) for v, d in zip(V, dens))
    else:
        rho = np.array([np.einsum("gp,gp->g", site.B @ d, site.B)
                        for d in dens])
        rho = np.maximum(rho, 0.0)
        e, v = dft.libxc.eval_xc(XC_CODE[method], rho, spin=1, deriv=1)[:2]
        exc = np.sum(WEIGHT * rho.sum(0) * e)
        V = [site.B.T @ (site.B * (WEIGHT * v[0][:, s])[:, None])
             for s in (0, 1)]
    total = dens[0] + dens[1]
    energy = np.sum(site.h * total) + 0.5 * np.sum(J * total) + exc
    return energy, np.array([site.h + J + v for v in V])


def solve(site, f, method="LDA"):
    """Self-consistent energy, eigenvalue of the emptied level, orbitals."""
    F = site.start.get(method, np.array([site.h, site.h]))
    focks, errors = [], []
    for _ in range(200):
        orb = [np.linalg.eigh(m)[1][:, 0] for m in F]
        proj = [np.outer(c, c) for c in orb]
        energy, new = energy_and_fock(site, [proj[0], f * proj[1]], method)
        err = np.array([m @ p - p @ m for m, p in zip(new, proj)]).ravel()
        if abs(err).max() < 1e-9:
            site.start[method] = new       # starting point for the next f
            return energy, np.linalg.eigvalsh(new[1])[0], orb
        focks, errors = (focks + [new])[-7:], (errors + [err])[-7:]
        F = new
        if len(errors) > 1:                # extrapolate to least residual
            A = np.array([e - err for e in errors[:-1]]).T
            mix = np.linalg.lstsq(A, -err, rcond=1e-10)[0]
            F = new + sum(c * (m - new) for c, m in zip(mix, focks[:-1]))
    raise RuntimeError("self-consistency not reached")


def midpoint_derivatives(curve, step=0.06):
    """Value, second and fourth derivative at f = 1/2 (seven points)."""
    k = np.arange(-3, 4)
    y = np.array([curve(0.5 + step * m) for m in k])
    c = np.polyfit(k, y, 6)[::-1]
    return y[3], 2 * c[2] / step**2, 24 * c[4] / step**4


def ionization(site, method="LDA"):
    """Direct energy difference and the three midpoint estimates, in eV."""
    direct = (solve(site, 0.0, method)[0] - solve(site, 1.0, method)[0])
    e0, e2, e4 = midpoint_derivatives(lambda f: solve(site, f, method)[1])
    est = np.array([-e0, -e0 - e2 / 24, -e0 - e2 / 24 - e4 / 1920])
    return direct * HARTREE, est * HARTREE, e2 * HARTREE, e4 * HARTREE


# Coefficients of the expansion, from an exactly integrable curve exp(k(f-1/2))
k, x = sp.symbols("k x", positive=True)
area = sp.integrate(sp.exp(k * x), (x, -sp.Rational(1, 2), sp.Rational(1, 2)))
series = sp.series(area, k, 0, 6).removeO()
assert sp.simplify(series.coeff(k, 2)) == sp.Rational(1, 24)
assert sp.simplify(series.coeff(k, 4)) == sp.Rational(1, 1920)

# Kernel form of the correction on the singular curve f^(1/3)
root = lambda f: f ** (mp.mpf(1) / 3)
root2 = lambda f: -mp.mpf(2) / 9 * f ** (-mp.mpf(5) / 3)
kernel = lambda f: min(f, 1 - f) ** 2 / 2
root_area = mp.quad(root, [0, 0.5, 1])
kernel_area = mp.quad(lambda f: kernel(f) * root2(f), [0, 0.5, 1])
assert abs(root_area - root(mp.mpf(0.5)) - kernel_area) < 1e-6
root_two = root(mp.mpf(0.5)) + root2(mp.mpf(0.5)) / 24
root_three = root_two + mp.diff(root, 0.5, 4) / 1920

# Point-charge array against a rapidly convergent Madelung series
places, charges = charge_array(4)
madelung = np.sum(charges / np.linalg.norm(places, axis=1)) / 2
odd = np.arange(1, 20, 2)
mm, nn = np.meshgrid(odd, odd)
madelung_series = 12 * np.pi * np.sum(
    1 / np.cosh(0.5 * np.pi * np.sqrt(mm**2 + nn**2)) ** 2)
assert abs(madelung - madelung_series) < 2e-3
assert abs(charges.sum() - 2.0) < 1e-10

# Main calculation
exponents = 0.05 * 2.4 ** np.arange(5)
site = build_site(4, exponents)
E1, eps1, orb1 = solve(site, 1.0)
eps0 = solve(site, 0.0)[1]
direct, est, curv, fourth = ionization(site)
resid = est - direct

density = (site.B @ orb1[1]) ** 2 * WEIGHT
inside = density[RADIUS < DIST].sum()
rms_radius = np.sqrt(np.sum(density * RADIUS**2)) * BOHR
assert inside > 0.5

# Independent full-basis calculation on an atom-centred grid
mf = dft.RKS(site.mol)
mf.xc = "lda,vwn"
mf.grids.level = 3
mf.grids.radii_adjust = None
mf.get_hcore = lambda *args: site.core
mf.conv_tol = 1e-9
full_orb = site.T @ orb1[0]
mf.kernel(dm0=2 * np.outer(full_orb, full_orb))
solver_gap = (mf.e_tot - mf.energy_nuc() - E1) * HARTREE
assert mf.converged and abs(solver_gap) < 5e-3

# Slope of the total energy against the eigenvalue
janak_gap = 0.0
for method in ("LDA", "HF"):
    for f in (0.3, 0.8):
        d = 0.005
        slope = (solve(site, f + d, method)[0]
                 - solve(site, f - d, method)[0]) / (2 * d)
        gap = abs(slope - solve(site, f, method)[1]) * HARTREE
        janak_gap = max(janak_gap, gap)
assert janak_gap < 3e-4

# Integral of the eigenvalue; f = t^3 removes the cube-root singularity
t, wt = np.polynomial.legendre.leggauss(10)
t, wt = (t + 1) / 2, wt / 2
integral = -HARTREE * sum(w * 3 * s**2 * solve(site, s**3)[1]
                          for s, w in zip(t, wt))
assert abs(integral - direct) < 1e-3

# The expansion on a part of the LDA curve that stays clear of f = 0
width = 0.4
part = (solve(site, 0.5 + width / 2)[0]
        - solve(site, 0.5 - width / 2)[0]) * HARTREE
part_error0 = -width * est[0] - part
part_error1 = part_error0 + width**3 * curv / 24
part_error2 = part_error1 + width**5 * fourth / 1920
assert abs(part_error2) < 5e-5

# Small-f law: increments double when f grows eightfold
small = [solve(site, f)[1] for f in (1e-6, 8e-6, 6.4e-5)]
doubling = (small[2] - small[1]) / (small[1] - small[0])
assert abs(doubling - 2) < 0.1

# Curvature with orbitals frozen at half occupation, by contribution
orb_half = solve(site, 0.5)[2]


def frozen_curvature(method):
    up, down = [np.outer(c, c) for c in orb_half]

    def level(f):
        F = energy_and_fock(site, [up, f * down], method)[1]
        return orb_half[1] @ F[1] @ orb_half[1]
    return midpoint_derivatives(level)[1] * HARTREE


frozen_x = frozen_curvature("exchange-only")
frozen_c = frozen_curvature("LDA") - frozen_x
relaxed_part = curv - frozen_x - frozen_c
power = np.sum(WEIGHT * abs(site.B @ orb_half[1]) ** (8 / 3))
closed_x = 2 / 9 * 0.5 ** (-5 / 3) * (6 / np.pi) ** (1 / 3) * power * HARTREE
assert abs(frozen_x / closed_x - 1) < 1e-3

# Other treatments: exchange only, and Hartree-Fock without a cube-root term
x_direct, x_est, x_curv, x_fourth = ionization(site, "exchange-only")
hf_direct, hf_est, hf_curv, hf_fourth = ionization(site, "HF")
assert abs(hf_est[2] - hf_direct) < 2e-3

# Numerical and physical effects left out
small_array = ionization(build_site(3, exponents))
large_basis = ionization(build_site(4, 0.04 * 2.0 ** np.arange(8)))
eps_fast, eps_static, field = 3.0, 10.0, 1e8     # rough MgO values; V/m
coulomb = const.e / (4 * np.pi * const.epsilon_0 * DIST_ANG * 1e-10)
polarization = 0.5 * coulomb * (1 - 1 / eps_fast)
relaxation = 0.5 * coulomb * (1 / eps_fast - 1 / eps_static)
lowering = np.sqrt(const.e * field / (np.pi * const.epsilon_0 * eps_fast))
thermal = const.k * 300 / const.e


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {float(value):.{digits}f} {unit}")


show("Mg-O distance (rough input)", DIST_ANG, "angstrom", 2)
show("Madelung constant, array", madelung, "(no unit)", 5)
show("Madelung constant, series", madelung_series, "(no unit)", 5)
show("level density inside Mg distance, f=1", inside, "(fraction)", 3)
show("rms radius of level, f=1", rms_radius, "angstrom", 3)
show("LDA eigenvalue at f=1", eps1 * HARTREE)
show("LDA eigenvalue at f=1/2", -est[0])
show("LDA eigenvalue at f=0", eps0 * HARTREE)
show("LDA second derivative at f=1/2", curv)
show("LDA second derivative / 24", curv / 24)
show("LDA fourth derivative / 1920", fourth / 1920)
show("LDA I, direct energy difference", direct)
show("LDA I, minus integral of eigenvalue", integral)
show("LDA I, half-occupied eigenvalue only", est[0])
show("LDA I, with 1/24 term", est[1])
show("LDA I, with 1/24 and 1/1920 terms", est[2])
show("LDA error, eigenvalue only", resid[0])
show("LDA error, with 1/24 term", resid[1])
show("LDA error, with both terms", resid[2])
show("LDA E(0.7)-E(0.3)", part, "eV", 6)
show("same, error of eigenvalue only", part_error0, "eV", 6)
show("same, error with 1/24 term", part_error1, "eV", 6)
show("same, error with both terms", part_error2, "eV", 6)
show("second derivative, frozen exchange", frozen_x)
show("second derivative, frozen correlation", frozen_c)
show("second derivative, orbital relaxation", relaxed_part)
show("small-f increment ratio (cube root: 2)", doubling, "(no unit)", 3)
show("exchange-only I, direct", x_direct)
show("exchange-only error, eigenvalue only", x_est[0] - x_direct)
show("exchange-only error, with 1/24 term", x_est[1] - x_direct)
show("exchange-only error, with both terms", x_est[2] - x_direct)
show("HF second derivative / 24", hf_curv / 24, "eV", 6)
show("HF fourth derivative / 1920", hf_fourth / 1920, "eV", 6)
show("HF I, direct energy difference", hf_direct, "eV", 5)
show("HF I, half-occupied eigenvalue only", hf_est[0], "eV", 5)
show("HF I, with 1/24 term", hf_est[1], "eV", 5)
show("HF error, eigenvalue only", hf_est[0] - hf_direct, "eV", 6)
show("HF error, with 1/24 term", hf_est[1] - hf_direct, "eV", 6)
show("largest slope-eigenvalue mismatch", janak_gap, "eV", 6)
show("full pyscf energy minus this solver", solver_gap, "eV", 6)
show("cube-root curve: exact area", root_area, "(no unit)", 5)
show("cube-root curve: midpoint", root(mp.mpf(0.5)), "(no unit)", 5)
show("cube-root curve: with 1/24 term", root_two, "(no unit)", 5)
show("cube-root curve: with both terms", root_three, "(no unit)", 5)
show("smaller array: change of direct I", small_array[0] - direct)
show("smaller array: change of 1/24 term", (small_array[2] - curv) / 24)
show("larger basis: change of direct I", large_basis[0] - direct)
show("larger basis: change of 1/24 term", (large_basis[2] - curv) / 24)
show("rough fast dielectric constant (input)", eps_fast, "(no unit)", 1)
show("rough static dielectric constant (input)", eps_static, "(no unit)", 1)
show("neglected electronic polarization, rough", polarization, "eV", 2)
show("neglected lattice relaxation, rough", relaxation, "eV", 2)
show("field for barrier lowering (input)", field / 1e8, "MV/cm", 1)
show("neglected field lowering, rough", lowering, "eV", 2)
show("thermal energy at 300 K", thermal, "eV", 4)
print("all assertions hold")
```

Running it gives:

```
Mg-O distance (rough input): 2.10 angstrom
Madelung constant, array: 1.74772 (no unit)
Madelung constant, series: 1.74756 (no unit)
level density inside Mg distance, f=1: 0.914 (fraction)
rms radius of level, f=1: 1.506 angstrom
LDA eigenvalue at f=1: -2.8260 eV
LDA eigenvalue at f=1/2: -6.3401 eV
LDA eigenvalue at f=0: -8.8264 eV
LDA second derivative at f=1/2: 1.0350 eV
LDA second derivative / 24: 0.0431 eV
LDA fourth derivative / 1920: -0.0006 eV
LDA I, direct energy difference: 6.2931 eV
LDA I, minus integral of eigenvalue: 6.2931 eV
LDA I, half-occupied eigenvalue only: 6.3401 eV
LDA I, with 1/24 term: 6.2969 eV
LDA I, with 1/24 and 1/1920 terms: 6.2975 eV
LDA error, eigenvalue only: 0.0470 eV
LDA error, with 1/24 term: 0.0039 eV
LDA error, with both terms: 0.0045 eV
LDA E(0.7)-E(0.3): -2.533274 eV
same, error of eigenvalue only: -0.002747 eV
same, error with 1/24 term: 0.000013 eV
same, error with both terms: 0.000007 eV
second derivative, frozen exchange: 4.1215 eV
second derivative, frozen correlation: -1.8583 eV
second derivative, orbital relaxation: -1.2282 eV
small-f increment ratio (cube root: 2): 1.981 (no unit)
exchange-only I, direct: 4.8530 eV
exchange-only error, eigenvalue only: 0.1862 eV
exchange-only error, with 1/24 term: 0.0766 eV
exchange-only error, with both terms: 0.0441 eV
HF second derivative / 24: -0.019718 eV
HF fourth derivative / 1920: -0.002335 eV
HF I, direct energy difference: 5.40401 eV
HF I, half-occupied eigenvalue only: 5.38130 eV
HF I, with 1/24 term: 5.40102 eV
HF error, eigenvalue only: -0.022706 eV
HF error, with 1/24 term: -0.002988 eV
largest slope-eigenvalue mismatch: 0.000009 eV
full pyscf energy minus this solver: -0.000252 eV
cube-root curve: exact area: 0.75000 (no unit)
cube-root curve: midpoint: 0.79370 (no unit)
cube-root curve: with 1/24 term: 0.76430 (no unit)
cube-root curve: with both terms: 0.75777 (no unit)
smaller array: change of direct I: -0.0089 eV
smaller array: change of 1/24 term: -0.0001 eV
larger basis: change of direct I: -0.0149 eV
larger basis: change of 1/24 term: 0.0038 eV
rough fast dielectric constant (input): 3.0 (no unit)
rough static dielectric constant (input): 10.0 (no unit)
neglected electronic polarization, rough: 2.29 eV
neglected lattice relaxation, rough: 0.80 eV
field for barrier lowering (input): 1.0 MV/cm
neglected field lowering, rough: 0.44 eV
thermal energy at 300 K: 0.0259 eV
all assertions hold
```
